# A momentum-conserving heat source for molecular dynamics, derived from its naive version: a numerical check

```python
"""Heat-exchange thermostat: prescribed energy at fixed slab momentum.

Result under test: v' = V + xi*(v - V), xi = sqrt(1 + dQ/K_rel), adds exactly
dQ to the energy and leaves the slab momentum unchanged, provided dQ > -K_rel.
v: atomic velocities; V: slab centre-of-mass velocity; K_rel: kinetic energy
relative to V; dQ: prescribed energy. Velocity Verlet adds an O(h^2) energy
error, tested separately (h: time step). All internal quantities are in SI.
The crystal is silicon in the Keating valence force field: alpha and beta are
its bond and angle constants, u are displacements from the perfect lattice.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(24)
kB, eV, hbar = const.k, const.e, const.hbar
fs, nm = 1e-15, 1e-9


def inject_heat(v, m, dq):
    """Return velocities after adding energy dq at fixed total momentum."""
    v_cm = m @ v / m.sum()
    rel = v - v_cm
    k_rel = 0.5 * np.dot(m, (rel * rel).sum(axis=1))
    if k_rel <= 0 or dq <= -k_rel:
        raise ValueError("requested energy cannot be exchanged")
    return v_cm + np.sqrt(1 + dq / k_rel) * rel


def kinetic(v, m):
    return 0.5 * np.sum(m[:, None] * v * v)


# ---- Single rescaling of a drifting slab with unequal masses (round units)
n = 7
m_test = rng.uniform(1, 4, n)
v_test = rng.normal(size=(n, 3)) + np.array([2.0, -1.0, 0.5])
x_test = rng.normal(size=(n, 3))
cm_test = m_test @ v_test / m_test.sum()
krel_test = kinetic(v_test - cm_test, m_test)
x_rel = x_test - m_test @ x_test / m_test.sum()


def spin(v):
    return np.sum(m_test[:, None] * np.cross(x_rel, v), axis=0)


for fraction in (-0.7, 0.4, 2.0):
    dq_test = fraction * krel_test
    new = inject_heat(v_test, m_test, dq_test)
    assert np.allclose(m_test @ new, m_test @ v_test, atol=1e-12)
    gain = kinetic(new, m_test) - kinetic(v_test, m_test)
    assert abs(gain - dq_test) < 1e-11 * krel_test
    assert np.allclose(spin(new), np.sqrt(1 + fraction) * spin(v_test))
    # random competitors with the same final momentum and energy
    best = kinetic(new - v_test, m_test)
    assert np.isclose(best, krel_test * (np.sqrt(1 + fraction) - 1)**2)
    for spread in (0.01, 0.1, 1.0, 10.0):
        for _ in range(100):
            w = v_test + spread * rng.normal(size=(n, 3))
            w -= m_test @ w / m_test.sum()
            w *= np.sqrt((krel_test + dq_test) / kinetic(w, m_test))
            w += cm_test
            assert kinetic(w - v_test, m_test) >= best - 1e-11
refused = False
try:
    inject_heat(v_test, m_test, -1.01 * krel_test)
except ValueError:
    refused = True
assert refused

# small-step limit: acceleration = power*(v - V)/(2*K_rel)
limit_errors = []
for h_small in (1e-3, 5e-4):
    acc = (inject_heat(v_test, m_test, h_small * krel_test) - v_test) / h_small
    limit_errors.append(np.abs(acc - 0.5 * (v_test - cm_test)).max())
assert 1.9 < limit_errors[0] / limit_errors[1] < 2.1

# thermal sampling: mean K_rel/(kB*T) must be (3n-3)/2
draws = rng.normal(size=(40000, n, 3)) / np.sqrt(m_test)[None, :, None]
means = np.einsum("i,sij->sj", m_test, draws) / m_test.sum()
rel_draws = draws - means[:, None, :]
mean_krel = 0.5 * np.einsum("i,sij,sij->s", m_test, rel_draws, rel_draws).mean()
assert abs(mean_krel - (3 * n - 3) / 2) < 0.08

# ---- Silicon crystal: rough typical Keating parameters
a0, alpha, beta = 0.543 * nm, 48.5, 13.8
mass = 28.085 * const.atomic_mass
bond = np.sqrt(3) * a0 / 4
slots = np.arange(4)
gram0 = np.full((4, 4), -bond**2 / 3)
np.fill_diagonal(gram0, bond**2)
weight = np.full((4, 4), 3 * beta / (16 * bond**2))
np.fill_diagonal(weight, 3 * alpha / (16 * bond**2))


def build_crystal(cells):
    """Neighbour table and ideal bond vectors; x is the slowest cell index."""
    fcc = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
    sites, signs = [], []
    for cell in np.ndindex(*cells):
        for base in fcc:
            for sub in (0, 1):
                sites.append(4 * np.array(cell) + np.array(base) + sub)
                signs.append(1 - 2 * sub)
    box = 4 * np.array(cells)
    index = {tuple(s): i for i, s in enumerate(sites)}
    arms = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    nbr = np.array([[index[tuple((s + g * arm) % box)] for arm in arms]
                    for s, g in zip(sites, signs)])
    bonds = np.array(signs)[:, None, None] * arms[None] * a0 / 4
    return nbr, bonds


def forces(u, crystal):
    """Forces and derivatives of each site energy by its bond vectors."""
    nbr, bonds = crystal
    d = bonds + u[nbr] - u[:, None, :]
    misfit = d @ d.transpose(0, 2, 1) - gram0
    p = 4 * (weight * misfit) @ d
    return (p - p[nbr, slots]).sum(axis=1), p


def site_energy(u, crystal):
    nbr, bonds = crystal
    d = bonds + u[nbr] - u[:, None, :]
    misfit = d @ d.transpose(0, 2, 1) - gram0
    return (weight * misfit**2).sum(axis=(1, 2))


def hessian_times(u, w, crystal):
    """Second derivative of the potential applied to w, by differences."""
    eps = 1e-16
    plus, _ = forces(u + eps * w, crystal)
    minus, _ = forces(u - eps * w, crystal)
    return -(plus - minus) / (2 * eps)


small = build_crystal((2, 2, 2))
n_small = len(small[0])
u_try = 5e-12 * rng.normal(size=(n_small, 3))
direction = rng.normal(size=(n_small, 3))
step = 1e-14
slope = (site_energy(u_try + step * direction, small).sum()
         - site_energy(u_try - step * direction, small).sum()) / (2 * step)
f_try, _ = forces(u_try, small)
force_scale = np.linalg.norm(f_try) * np.linalg.norm(direction)
assert abs(slope + np.sum(f_try * direction)) < 1e-5 * force_scale

strain = 1e-3
zero = np.zeros((n_small, 3))
e_strain = sum(site_energy(zero, (small[0], small[1] * (1 + s))).sum()
               for s in (strain, -strain)) / 2
bulk_modulus = e_strain / (4.5 * strain**2 * n_small * a0**3 / 8)
bulk_formula = np.sqrt(3) * (3 * alpha + beta) / (12 * bond)
assert abs(bulk_modulus / bulk_formula - 1) < 1e-4

# phonons of the small periodic crystal, for the neglected quantum statistics
dyn = np.empty((3 * n_small, 3 * n_small))
for col in range(3 * n_small):
    shift = np.zeros(3 * n_small)
    shift[col] = 1e-13
    fp, _ = forces(shift.reshape(-1, 3), small)
    fm, _ = forces(-shift.reshape(-1, 3), small)
    dyn[:, col] = -(fp - fm).ravel() / (2e-13 * mass)
omega2 = np.linalg.eigvalsh((dyn + dyn.T) / 2)
assert np.abs(omega2[:3]).max() < 1e-5 * omega2[-1] and omega2[3] > 0
omega = np.sqrt(omega2[3:])
temperature = 300.0
xq = hbar * omega / (kB * temperature)
quantum_ratio = np.mean((xq / (2 * np.sinh(xq / 2)))**2)

# ---- Bar and equilibration
cells = (12, 2, 2)
bar = build_crystal(cells)
nbr = bar[0]
n_atoms = len(nbr)
layer_atoms = n_atoms // cells[0]
masses = np.full(n_atoms, mass)
hot = slice(0, layer_atoms)
cold = slice(6 * layer_atoms, 7 * layer_atoms)
slab_masses = masses[hot]
h = 1 * fs


def verlet(u, v, f, dt):
    v = v + 0.5 * dt * f / mass
    u = u + dt * v
    f, p = forces(u, bar)
    return u, v + 0.5 * dt * f / mass, f, p


def total_energy(u, v):
    return kinetic(v, masses) + site_energy(u, bar).sum()


u = np.zeros((n_atoms, 3))
v = rng.normal(size=(n_atoms, 3))
v -= v.mean(axis=0)
v *= np.sqrt(3 * (n_atoms - 1) * kB * temperature / kinetic(v, masses))
f, p = forces(u, bar)
for _ in range(4000):
    u, v, f, p = verlet(u, v, f, h)
u_start, v_start = u.copy(), v.copy()

# ---- One heater in a drifting crystal: momentum and time-step error
heater_power, heater_time, drift = 0.5e-6, 2000 * fs, 100.0


def shadow_term(u, v, f, dt):
    curvature = np.sum(v * hessian_times(u, v, bar))
    return dt**2 * (curvature / 12 - np.sum(f * f) / (24 * mass))


def heater_run(dt, relative=True):
    u, v = u_start.copy(), v_start + np.array([drift, 0, 0])
    f, _ = forces(u, bar)
    e_start, c_start = total_energy(u, v), shadow_term(u, v, f, dt)
    steps = int(round(heater_time / dt))
    dq, predicted = heater_power * dt, 0.0
    for _ in range(steps):
        u, v, f, _ = verlet(u, v, f, dt)
        new = v.copy()
        if relative:
            new[hot] = inject_heat(v[hot], slab_masses, dq)
            curved = hessian_times(u, new + v, bar)
            predicted += dt**2 / 12 * np.sum((new - v) * curved)
        else:
            new[hot] *= np.sqrt(1 + dq / kinetic(v[hot], slab_masses))
        v = new
    error = total_energy(u, v) - e_start - steps * dq
    predicted -= shadow_term(u, v, f, dt) - c_start
    return error, predicted, v[:, 0].mean()


err1, pred1, drift_rel = heater_run(1 * fs)
err2, pred2, _ = heater_run(2 * fs)
_, _, drift_abs = heater_run(1 * fs, relative=False)
assert abs(err1 - pred1) < 0.1 * abs(err1)
assert abs(err2 - pred2) < 0.1 * abs(err2)
assert 2.5 < err2 / err1 < 6
assert abs(drift_rel - drift) < 1e-7
assert drift_abs - drift > 3

# ---- Source and sink: 6 ps of driving, then measurement
# The flow is not yet steady: the source region still stores energy, so the
# temperature difference and apparent conductivity depend on the time window.
power = 0.1e-6
dq = power * h
u, v = u_start.copy(), v_start.copy()
f, p = forces(u, bar)
for _ in range(6000):
    u, v, f, p = verlet(u, v, f, h)
    v[hot] = inject_heat(v[hot], slab_masses, dq)
    v[cold] = inject_heat(v[cold], slab_masses, -dq)

layer = np.arange(n_atoms) // layer_atoms
inside = (layer <= 2) | (layer >= 10)
edge_i, edge_slot = np.nonzero(inside[:, None] & ~inside[nbr])
edge_j = nbr[edge_i, edge_slot]


def region_energy(u, v):
    per_atom = 0.5 * mass * (v * v).sum(axis=1) + site_energy(u, bar)
    return per_atom[inside].sum()


steps, blocks = 20000, 5
e_bar0, e_region0 = total_energy(u, v), region_energy(u, v)
outflow, block_t = 0.0, np.zeros((blocks, cells[0]))
samples = np.zeros(blocks)
for k in range(steps):
    u, v, f, p = verlet(u, v, f, h)
    outflow += h * (np.sum(p[edge_j, edge_slot] * v[edge_i])
                    - np.sum(p[edge_i, edge_slot] * v[edge_j]))
    if k % 5 == 0:
        vl = v.reshape(cells[0], layer_atoms, 3)
        rel = vl - vl.mean(axis=1, keepdims=True)
        block = k * blocks // steps
        block_t[block] += (mass * (rel * rel).sum(axis=(1, 2))
                           / ((3 * layer_atoms - 3) * kB))
        samples[block] += 1
    v[hot] = inject_heat(v[hot], slab_masses, dq)
    v[cold] = inject_heat(v[cold], slab_masses, -dq)

injected = steps * dq
region_change = region_energy(u, v) - e_region0
balance_error = region_change - injected + outflow
bar_change = total_energy(u, v) - e_bar0
cm_speed = np.linalg.norm(v.mean(axis=0))
assert abs(balance_error) < 0.02 * injected
assert abs(outflow / injected - 1) < 0.2
assert abs(bar_change) < 0.01 * injected
assert cm_speed < 1e-8

block_t /= samples[:, None]
profile = block_t.mean(axis=0)
folded = [(profile[c] + profile[-c % cells[0]]) / 2 for c in range(7)]
block_dt = block_t[:, 0] - block_t[:, 6]
delta_t = block_dt.mean()
delta_t_error = block_dt.std(ddof=1) / np.sqrt(blocks)
assert delta_t > 3 * delta_t_error
area = (cells[1] * a0) * (cells[2] * a0)
flux = power / (2 * area)
path = 6 * a0
k_apparent = flux * path / delta_t
krel_slab = (3 * layer_atoms - 3) / 2 * kB * temperature
xi_hot = np.sqrt(1 + dq / krel_slab)
xi_cold = np.sqrt(1 - dq / krel_slab)

# rough silicon and chip values, used only to size what the example neglects
k_bulk, phonon_speed, chip_flux = 150.0, 6000.0, 1e7
heat_capacity = quantum_ratio * 3 * kB * 8 / a0**3
free_path = 3 * k_bulk / (heat_capacity * phonon_speed)

print(f"lattice constant: {a0/nm:.3f} nm")
print(f"Keating alpha, beta: {alpha:.1f}, {beta:.1f} N/m")
print(f"bulk modulus of model: {bulk_modulus/1e9:.1f} GPa")
print(f"highest phonon frequency: {omega[-1]/(2*np.pi*1e12):.2f} THz")
print(f"atoms in bar, in each slab: {n_atoms}, {layer_atoms}")
print(f"bar length: {cells[0]*a0/nm:.3f} nm")
print(f"cross-section: {area/nm**2:.3f} nm^2")
print(f"time step: {h/fs:.1f} fs")
print(f"source power: {power*1e6:.2f} uW")
print(f"energy per step: {dq/eV:.4e} eV")
print(f"slab K_rel at {temperature:.0f} K: {krel_slab/eV:.4f} eV")
print(f"scale factor, source at 300 K: {xi_hot:.7f}")
print(f"scale factor, sink at 300 K: {xi_cold:.7f}")
print("-- one heater, drifting crystal --")
print(f"heater power: {heater_power*1e6:.2f} uW")
print(f"heating time: {heater_time/1e-12:.1f} ps")
print(f"energy prescribed: {heater_power*heater_time/eV:.4f} eV")
print(f"initial drift: {drift:.1f} m/s")
print(f"final drift, relative scaling: {drift_rel:.4f} m/s")
print(f"final drift, absolute scaling: {drift_abs:.4f} m/s")
print(f"energy error, 1 fs: {err1/eV*1e3:.4f} meV")
print(f"predicted error, 1 fs: {pred1/eV*1e3:.4f} meV")
print(f"energy error, 2 fs: {err2/eV*1e3:.4f} meV")
print(f"predicted error, 2 fs: {pred2/eV*1e3:.4f} meV")
print(f"ratio of errors, 2 fs to 1 fs: {err2/err1:.3f}")
print("-- source and sink --")
print(f"measurement time: {steps*h/1e-12:.1f} ps")
print(f"energy injected at source: {injected/eV:.4f} eV")
print(f"energy leaving source region: {outflow/eV:.4f} eV")
print(f"energy change of source region: {region_change/eV:.4f} eV")
print(f"regional balance error: {balance_error/eV*1e3:.3f} meV")
print(f"total energy change: {bar_change/eV*1e3:.4f} meV")
print(f"final speed of whole bar: {cm_speed:.1e} m/s")
print(f"measured/prescribed current: {outflow/injected:.4f}")
print(f"mean bar temperature: {profile.mean():.2f} K")
print("layer temperatures, source to sink (K):")
print("  " + " ".join(f"{t:.1f}" for t in folded))
print(f"source-sink difference: {delta_t:.2f} K")
print(f"block standard error: {delta_t_error:.2f} K")
print(f"heat flux: {flux:.4e} W/m^2 = {flux/1e4:.4e} W/cm^2")
print(f"source-sink distance: {path/nm:.3f} nm")
print(f"apparent conductivity: {k_apparent:.3f} W/(m K)")
print("-- neglected effects --")
print(f"quantum/classical heat capacity: {quantum_ratio:.3f}")
print(f"rough bulk conductivity: {k_bulk:.0f} W/(m K)")
print(f"rough phonon speed: {phonon_speed:.0f} m/s")
print(f"rough phonon mean free path: {free_path/nm:.1f} nm")
print(f"mean free path/source-sink distance: {free_path/path:.1f}")
print(f"rough chip hot-spot flux: {chip_flux/1e4:.0f} W/cm^2")
print(f"example flux/chip flux: {flux/chip_flux:.0f}")
print("verified")
```

Running it gives:

```
lattice constant: 0.543 nm
Keating alpha, beta: 48.5, 13.8 N/m
bulk modulus of model: 97.8 GPa
highest phonon frequency: 16.45 THz
atoms in bar, in each slab: 384, 32
bar length: 6.516 nm
cross-section: 1.179 nm^2
time step: 1.0 fs
source power: 0.10 uW
energy per step: 6.2415e-04 eV
slab K_rel at 300 K: 1.2021 eV
scale factor, source at 300 K: 1.0002596
scale factor, sink at 300 K: 0.9997404
-- one heater, drifting crystal --
heater power: 0.50 uW
heating time: 2.0 ps
energy prescribed: 6.2415 eV
initial drift: 100.0 m/s
final drift, relative scaling: 100.0000 m/s
final drift, absolute scaling: 115.7429 m/s
energy error, 1 fs: 3.5712 meV
predicted error, 1 fs: 3.5661 meV
energy error, 2 fs: 12.5547 meV
predicted error, 2 fs: 12.4865 meV
ratio of errors, 2 fs to 1 fs: 3.516
-- source and sink --
measurement time: 20.0 ps
energy injected at source: 12.4830 eV
energy leaving source region: 11.0019 eV
energy change of source region: 1.4759 eV
regional balance error: -5.198 meV
total energy change: -0.9862 meV
final speed of whole bar: 2.5e-13 m/s
measured/prescribed current: 0.8814
mean bar temperature: 300.90 K
layer temperatures, source to sink (K):
  450.0 314.6 304.1 287.9 274.4 277.7 243.3
source-sink difference: 206.69 K
block standard error: 30.64 K
heat flux: 4.2395e+10 W/m^2 = 4.2395e+06 W/cm^2
source-sink distance: 3.258 nm
apparent conductivity: 0.668 W/(m K)
-- neglected effects --
quantum/classical heat capacity: 0.754
rough bulk conductivity: 150 W/(m K)
rough phonon speed: 6000 m/s
rough phonon mean free path: 48.1 nm
mean free path/source-sink distance: 14.8
rough chip hot-spot flux: 1000 W/cm^2
example flux/chip flux: 4239
verified
```
